# In-plane distortion of a chucked wafer from its free shape: a tungsten film with a radial stress gradient

## Statement

A circular wafer of radius $R$ and thickness $h$ carries a thin film on its front face. The film pulls with the stress resultant $N(r)=\sigma_f(r)\,t_f$, a force per length, equal in all in-plane directions and positive for tension. Let $w(r)$ be the free shape of the wafer and $u(r)$ the radial displacement of its material points after it is held flat. Then

$$u(r)=-\frac{h}{6}\,\frac{dw}{dr}. \tag{1}$$

In terms of the film,

$$u(r)=-\frac{(1-\nu)\,r}{2Eh}\Big[(1+\nu)\,\bar N(r)+(1-\nu)\,\bar N(R)\Big],\qquad \bar N(r)=\frac{2}{r^2}\int_0^r N(s)\,s\,ds. \tag{2}$$

For uniform $N$ the free wafer has curvature $\kappa=6(1-\nu)N/(Eh^2)$, and the flat wafer has the magnification

$$\frac{u}{r}=-\frac{(1-\nu)\,\sigma_f t_f}{Eh}=-\frac{\kappa h}{6}.$$

A tensile film therefore shrinks the chucked pattern.

**Conventions.** The front face is at $z=+h/2$, and $w$ is positive towards the front. Both $w$ and $u$ are measured from the flat wafer without film, and $u$ is positive outwards. A positive $dw/dr$ means that the wafer rises outwards at that radius.

**Premises.** The wafer is a homogeneous, isotropic, linear elastic thin plate with Young's modulus $E$, Poisson's ratio $\nu$ and a free edge. Deflections are small compared with $h$, and gravity is left out. The film is thin enough that its stiffness is neglected, its force acts at $z=h/2$, and $N$ is the same in the free and the chucked state. The chuck imposes $w=0$ and exerts no in-plane force.

## Proof

**Forces and moments.** Let $C=Eh/(1-\nu^2)$ and $D=Ch^2/12$. In the chucked wafer the total in-plane resultants of plate and film are

$$T_r=C\Big(u'+\nu\frac{u}{r}\Big)+N,\qquad T_\theta=C\Big(\frac{u}{r}+\nu u'\Big)+N .$$

They satisfy

$$T_r'+\frac{T_r-T_\theta}{r}=0,\qquad T_r(R)=0. \tag{3}$$

In the free wafer, bending adds the strain $-z\,w''$ in the radial and $-z\,w'/r$ in the tangential direction. The total moments about the mid-plane are

$$M_r=\frac h2N-D\Big(w''+\nu\frac{w'}{r}\Big),\qquad M_\theta=\frac h2N-D\Big(\frac{w'}{r}+\nu w''\Big).$$

No vertical load acts on the free wafer. Vertical balance of the disc inside radius $r$ makes the transverse shear force zero, so that

$$M_r'+\frac{M_r-M_\theta}{r}=0,\qquad M_r(R)=0. \tag{4}$$

**The link.** Insert $u=-(h/6)w'$ into the resultants. Since $Ch/6=2D/h$,

$$T_r=\frac2h M_r,\qquad T_\theta=\frac2h M_\theta .$$

Equations (4) then imply equations (3), so this $u$ solves the chucked problem. The difference of two solutions would carry no load and hence no strain energy. Its tangential strain, displacement divided by $r$, would vanish, so the solution is unique. This proves (1).

**The closed form.** With $(u/r)'=(u'-u/r)/r$, the first equation of (3) becomes

$$\frac{d}{dr}\Big[C\Big(u'+\frac ur\Big)+N\Big]=0 .$$

The bracket also keeps its value where $N$ jumps, because $u$ and $T_r$ are continuous there. Call this value $2cC$. Integration of $(ru)'=r(2c-N/C)$, with $u$ finite at the centre, gives

$$u=cr-\frac{r\,\bar N(r)}{2C}.$$

The edge condition reads $2c=(1-\nu)\,u(R)/R$, from which

$$c=-\frac{(1-\nu)^2}{2Eh}\,\bar N(R).$$

Substitution gives (2).

**Films without circular symmetry.** For $N(x,y)$ the same comparison uses the tensors

$$T_{ij}=C\big[(1-\nu)\varepsilon_{ij}+\nu\,\varepsilon_{kk}\delta_{ij}\big]+N\delta_{ij},$$

$$M_{ij}=\frac h2N\delta_{ij}-D\big[(1-\nu)\,\partial_i\partial_jw+\nu\,\nabla^2w\,\delta_{ij}\big].$$

The field $-(h/6)\nabla w$ again gives $T_{ij}=(2/h)M_{ij}$. However, $\partial_jM_{ij}=\partial_iq$ with $q=hN/2-D\nabla^2w$, and vertical equilibrium requires $\nabla^2q=0$, which does not make $q$ constant. The displacement is therefore

$$\mathbf u=-\frac h6\nabla w+\mathbf v .$$

The elastic resultants of $\mathbf v$ have the divergence $-(2/h)\nabla q$ in the interior. At the edge they have the tangential traction $-(2/h)M_{ns}$, where $M_{ns}$ is the twisting moment. The harmonic function $q$ is fixed by its edge values, so $\mathbf v$ is an edge-determined term. With circular symmetry, $\nabla q$ and $M_{ns}$ vanish and (1) has no such addition.

## The film of the question

The stress varies quadratically with radius:

$$N(r)=N_m+\Delta N\Big(\frac{r^2}{R^2}-\frac12\Big).$$

Here $N_m$ is the area mean and $\Delta N=N(R)-N(0)$ is the edge value minus the centre value. The running mean is $\bar N(r)=N_m-\tfrac12\Delta N(1-r^2/R^2)$, and (2) becomes

$$u(r)=-\frac{(1-\nu)\,r}{Eh}\Big[N_m-\frac{1+\nu}{4}\,\Delta N\Big(1-\frac{r^2}{R^2}\Big)\Big]. \tag{5}$$

Three quantities describe the response.

1. The edge displacement is
$$u(R)=-\frac{(1-\nu)R\,N_m}{Eh}.$$
2. The bow $B=w(R)-w(0)$ follows by integrating $w'=-6u/h$:
$$B=\frac{3(1-\nu)R^2}{Eh^2}\Big[N_m-\frac{1+\nu}{8}\,\Delta N\Big].$$
3. The edge residual $e$ remains after a fitted magnification $m$ is subtracted. The fit minimises $\int_0^R(u-mr)^2\,r\,dr$, which gives
$$m=-\frac{1-\nu}{Eh}\Big[N_m-\frac{1+\nu}{12}\,\Delta N\Big],\qquad e=u(R)-mR=-\frac{(1-\nu^2)R\,\Delta N}{12Eh}.$$

The stress mean thus sets the edge displacement, while the stress difference sets the residual.

**Base case.** The wafer has $R=$ 150 mm and $h=$ 775 µm, and the tungsten film is 100 nm thick. The model assumes $E=$ 150 GPa and $\nu=$ 0.25 for the wafer. It also assumes a mean film stress of 1 GPa and an edge-minus-centre stress difference of −0.2 GPa. The film is tensile everywhere and pulls harder at the centre than at the edge. The model gives $u(R)=$ −96.8 nm, $B=$ 57.9 µm and $e=$ 2.02 nm.

## The question

Starting from the base case, one condition is changed at a time:

- **A.** The wafer is thinned to 600 µm before the film is deposited.
- **B.** The stress difference changes sign, with the mean stress kept.
- **C.** The film is on the back face instead of the front face.
- **D.** Identical films are on both faces.
- **E.** The film is removed from the outermost 3 mm of the radius.

In which direction, and by how much, do the chucked pattern and the free shape respond?

## Answers

### A. Thinner wafer

**Reasoning.** The film pulls with the same force per length on a smaller cross-section. The in-plane strain rises as $1/h$, so the chucked wafer shrinks more. For bending, the lever arm of the film falls as $h$ but the stiffness falls as $h^3$. Slope and bow therefore rise as $1/h^2$. The factor $h$ in (1) reconciles the two laws. Bow should grow by the square of the factor by which the distortion grows.

**Calculation.** The thickness ratio is 1.29. The edge displacement goes from −96.8 nm to −125 nm, and the residual from 2.02 nm to 2.60 nm. The bow goes from 57.9 µm to 96.7 µm, a factor of 1.67. Both bows are below one fifth of the respective wafer thickness.

### B. Reversed stress gradient

**Reasoning.** The edge displacement depends on the mean stress, which is kept, so the edge does not move. The centre now pulls less than before. Points between centre and edge are drawn inwards less and shift outwards relative to the base case. By (1) the slopes there become smaller, so the bow must fall although the edge displacement stays. The residual is proportional to $\Delta N$ and changes sign at equal size.

**Calculation.** Replacing $\Delta N$ by $-\Delta N$ in (5) changes the displacement by

$$\delta u(r)=-\frac{(1-\nu^2)\,\Delta N}{2Eh}\,r\Big(1-\frac{r^2}{R^2}\Big).$$

Since $\Delta N$ is negative in the base case, $\delta u$ is positive between centre and edge. It is largest at $r=R/\sqrt3$, where it reaches 4.66 nm. The bow falls from 57.9 µm to 54.4 µm, and the residual turns from 2.02 nm into −2.02 nm.

This change separates slope from bow as a predictor. If uniform stress is presumed, the bow corresponds to an edge slope $2B/R$ and (1) gives the estimate $-hB/(3R)$. For the quadratic film this equals

$$-\frac{hB}{3R}=u(R)\Big[1-\frac{(1+\nu)\,\Delta N}{8N_m}\Big].$$

The estimate is −99.8 nm in the base case and −93.8 nm after reversal, while $u(R)$ is −96.8 nm in both. The edge slope itself gives the correct value in both cases.

### C. Film on the back face

**Reasoning.** The in-plane pull does not depend on the face on which the film sits, so the chucked wafer shrinks as before. The lever arm changes sign, so the wafer bends the other way. The sign in (1) must be reversed for a back-side film:

$$u=+\frac h6\,w'.$$

**Calculation.** In $M_r$ and $M_\theta$ the term $hN/2$ becomes $-hN/2$, which turns $w$ into $-w$. The resultants $T_r$ and $T_\theta$ are unchanged. The edge displacement stays at −96.8 nm and the residual at 2.02 nm, while the bow becomes −57.9 µm.

### D. Identical films on both faces

**Reasoning.** The two moments cancel, so the free wafer is flat. The two in-plane pulls add, so the pattern shrinks twice as much as under one film. A flat free shape does not imply an undistorted pattern.

**Calculation.** Let $w_+$ and $w_-$ be the shape changes caused separately by the front and the back film. By linearity

$$w=w_++w_-,\qquad u=-\frac h6\big(w_+'-w_-'\big).$$

For identical films $w_-=-w_+$. The total shape vanishes, and the displacement is twice that of one film. The edge displacement is −194 nm and the residual is 4.03 nm, at zero bow. The two shape changes, recorded separately, determine the distortion; their sum does not.

### E. Film removed from the rim

**Reasoning.** The removed ring was tensile, so its removal relaxes the wafer outwards. For points inside the ring, the running mean $\bar N(r)$ in (2) is unchanged. The full-wafer mean $\bar N(R)$ falls, and its term is proportional to $r$. The film-covered area therefore responds by a pure magnification. A magnification fitted over the film-covered area alone, before and after removal, absorbs this change, and the residual pattern in that area remains the same.

**Calculation.** Let the film end at radius $b$. The full-wafer mean loses

$$L=\frac{2}{R^2}\int_b^R N\,r\,dr=\Big(1-\frac{b^2}{R^2}\Big)\Big[N_m+\frac{b^2}{2R^2}\,\Delta N\Big].$$

Equation (2) then gives

$$\delta u(r)=\frac{(1-\nu)^2L}{2Eh}\,r\quad(r\le b),\qquad \delta u(R)=\frac{(1-\nu)L}{Eh}\,R .$$

The displacement change is 1.27 nm at the new film edge and 3.46 nm at the wafer edge, both outwards. In the bare ring, (2) also gives a positive $\delta u$, because the tensile stress lost up to each radius enters with a positive coefficient. By (1) every slope outside the centre decreases, so the bow decreases too.

## Summary of the model values

| Case | $u(R)$ (nm) | $B$ (µm) | $e$ (nm) |
|---|---:|---:|---:|
| Base | −96.8 | 57.9 | 2.02 |
| A, thinner wafer | −125 | 96.7 | 2.60 |
| B, reversed gradient | −96.8 | 54.4 | −2.02 |
| C, film on back face | −96.8 | −57.9 | 2.02 |
| D, films on both faces | −194 | 0 | 4.03 |

In case E the edge displacement is −93.3 nm. Cases A and B change the bow by a different factor from the edge displacement, and cases C and D change the sign or the existence of the bow without a matching change in the pattern. The conversion from free shape to distortion therefore needs the wafer thickness, the local slope and the face that carries the film.